**Magnetostatic coupling of rough perpendicular films: formula against direct integration**

The program examines $J=\pi\alpha^2M^2qA^2e^{-qt}(1-e^{-qd_1})(1-e^{-qd_2})$ in atomic units, where positive $J$ favours antiparallel films. Here $M$ is the magnetization, $A$ and $q$ are the amplitude and wavevector of the shared roughness, $t$ is the spacer thickness, and $d_1$, $d_2$ are the film thicknesses. It asserts that a direct double integration over magnetic charges agrees with the leading formula, with an error that scales as $A^2$, and with the all-order series. It also asserts the reversed sign for in-plane magnetization across the grooves, the cosine dependence on lateral shift, and the factor $(1-c_1)(1-c_2)$ for magnetization that tilts with the surface slope. The demagnetizing factors that set the tilt $c$ are compared with a field quadrature and a finite-difference Poisson solution. For rough typical CoFeB/MgO/CoFeB parameters the output gives $J=0.653$ µJ/m², or 4.07 µeV/nm², and the opposite value in the plane. Tilting changes the leading value by a factor of 0.53 or 1.58, depending on whether the anisotropy follows the local normal or the global axis. The stray field at the centre of a pillar of 20 nm radius is 31 mT, far above the coupling field of 0.44 mT.

## Verification by program

```python
# Result under test: two films with identical corrugation h(x) = A cos(q x) and
# rigid magnetization along the global normal have energy per area E = s J,
# s = +1 parallel, s = -1 antiparallel, with (atomic units, mu0 = 4 pi alpha^2)
#   J = pi alpha^2 M^2 q A^2 exp(-q t) (1 - exp(-q d1)) (1 - exp(-q d2)) > 0,
# so antiparallel is favoured; in-plane magnetization across the grooves gives -J.
# A amplitude, q = 2 pi / wavelength, t spacer, d1 and d2 film thicknesses,
# M magnetization. Tilt c: m = (-c h', 0, 1); c = 1 follows the local normal.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import ive

mu0 = const.mu_0
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
moment_au = const.physical_constants["atomic unit of mag. dipole mom."][0]
nm = 1e-9


def leading_coupling(M, wavelength, A, t, d1, d2):
    """Derived formula in atomic units; input A/m and nm, output J/m^2."""
    to_au = nm / bohr
    m = M * bohr**3 / moment_au
    q = 2 * np.pi / (wavelength * to_au)
    a, gap, b1, b2 = A * to_au, t * to_au, d1 * to_au, d2 * to_au
    value = (np.pi * const.alpha**2 * m**2 * q * a**2 * np.exp(-q * gap)
             * (1 - np.exp(-q * b1)) * (1 - np.exp(-q * b2)))
    return value * hartree / bohr**2


def series_terms(wavelength, A, t, d1, d2, count=200):
    """Unsigned terms of the all-order series, in nm, per mu0 M^2."""
    q = 2 * np.pi / wavelength
    n = np.arange(1, count + 1)
    return (ive(n, n * q * A)**2 * np.exp(n * q * (2 * A - t)) / (n * q)
            * (1 - np.exp(-n * q * d1)) * (1 - np.exp(-n * q * d2)))


def series_coupling(*geometry):
    terms = series_terms(*geometry)
    return np.sum(terms * (-1.0)**np.arange(len(terms)))


def periodic_green(dx, dz, wavelength):
    """Potential of unit line charges repeated along x (up to a constant)."""
    q = 2 * np.pi / wavelength
    return -np.log(2 * np.cosh(q * dz) - 2 * np.cos(q * dx)) / (4 * np.pi)


def film_charges(x, wavelength, A, bottom, d, inplane=False, c=0.0, shift=0.0):
    """List of (height, charge per projected area) for one film, M = 1."""
    q = 2 * np.pi / wavelength
    h = A * np.cos(q * (x - shift))
    slope = -A * q * np.sin(q * (x - shift))
    face = -slope if inplane else 1 + c * slope**2
    sheets = [(bottom + d + h, face), (bottom + h, -face)]
    if c != 0:
        nodes, weights = np.polynomial.legendre.leggauss(8)
        for u, w in zip((nodes + 1) * d / 2, weights * d / 2):
            sheets.append((bottom + u + h, -c * q**2 * h * w))
    return sheets


def direct_coupling(wavelength, A, t, d1, d2, inplane=False, c1=0.0, c2=0.0,
                    shift=0.0, points=160):
    """Double integral over charges at true heights, nm per mu0 M^2."""
    x = wavelength * np.arange(points) / points
    lower = film_charges(x, wavelength, A, -d1, d1, inplane, c1)
    upper = film_charges(x, wavelength, A, t, d2, inplane, c2, shift)
    dx = x[None, :] - x[:, None]
    total = 0.0
    for z1, s1 in lower:
        for z2, s2 in upper:
            green = periodic_green(dx, z2[None, :] - z1[:, None], wavelength)
            total += wavelength * np.mean(s1[:, None] * s2[None, :] * green)
    return total


# Rough typical parameters of a perpendicular CoFeB/MgO/CoFeB junction
M = 1.0e6              # A/m
wavelength, A, t = 20.0, 0.3, 1.0          # nm
d_ref, d_free = 1.0, 1.5                   # nm
stiffness = 15e-12     # J/m
K_surface = 1.3e-3     # J/m^2
radius, temperature = 20.0, 300.0          # nm, K
q = 2 * np.pi / wavelength
geometry = (wavelength, A, t, d_ref, d_free)
scale = mu0 * M**2 * nm

# Periodic kernel against an explicit sum of line-charge fields
images = np.arange(-200000, 200001)
explicit = np.sum(1.3 / (2 * np.pi * (1.3**2 + (2.1 + images * wavelength)**2)))
step = 1e-4
from_kernel = -(periodic_green(2.1, 1.3 + step, wavelength)
                - periodic_green(2.1, 1.3 - step, wavelength)) / (2 * step)
assert abs(explicit / from_kernel - 1) < 1e-5

# Leading formula: error must vanish as amplitude squared
J_lead = leading_coupling(M, *geometry)
J_direct = scale * direct_coupling(*geometry)
errors = []
for amplitude in (0.3, 0.15):
    g = (wavelength, amplitude, t, d_ref, d_free)
    errors.append(scale * direct_coupling(*g) / leading_coupling(M, *g) - 1)
assert J_direct > 0 and abs(errors[0]) < 0.03
assert abs(errors[0] / errors[1] - 4) < 0.2

# All-order series and in-plane reversal, also for steep corrugation
for g in (geometry, (20.0, 2.0, 5.0, 3.0, 2.0)):
    perpendicular = direct_coupling(*g)
    assert abs(series_coupling(*g) / perpendicular - 1) < 1e-7
    assert abs(direct_coupling(*g, inplane=True) / perpendicular + 1) < 1e-7
J_inplane = scale * direct_coupling(*geometry, inplane=True)

# Sign over a scan of steepness, gap and thickness
scan_steepness = (0.05, 0.3, 1.0, 2.0, 3.0)
for steep in scan_steepness:
    for gap_ratio in (2.05, 3.0, 6.0):
        for thick in (0.02, 0.5, 5.0):
            g = (2 * np.pi, steep, gap_ratio * steep, thick, thick)
            terms = series_terms(*g)
            assert np.all(np.diff(terms) <= 0) and series_coupling(*g) > 0

# Lateral shift and tilt factor at small amplitude
small = (wavelength, 0.05, t, d_ref, d_free)
J_small = direct_coupling(*small)
for fraction in (0.125, 0.3, 0.5):
    ratio = direct_coupling(*small, shift=fraction * wavelength) / J_small
    assert abs(ratio - np.cos(2 * np.pi * fraction)) < 2e-3
for c1, c2 in ((0.3, 0.6), (-0.4, 0.2), (1.0, 1.0)):
    ratio = direct_coupling(*small, c1=c1, c2=c2) / J_small
    assert abs(ratio - (1 - c1) * (1 - c2)) < 2e-3
J_shifted = scale * direct_coupling(*geometry, shift=wavelength / 2)


def shape_factor(d):
    return (1 - np.exp(-q * d)) / (q * d)


# Mean in-plane field inside one rough film from its own face charges
points, tiny = 6000, 0.01
xs = wavelength * np.arange(points) / points
hs = tiny * np.cos(q * xs)
x0 = wavelength / 4                        # h = 0 and h' = -tiny q here
nodes, weights = np.polynomial.legendre.leggauss(8)
mean_field = 0.0
for u, w in zip(-(nodes + 1) * d_free / 2, weights / 2):
    for offset, sign in ((0.0, 1.0), (-d_free, -1.0)):
        dz = u - hs - offset
        kernel = np.sin(q * (x0 - xs)) / (np.cosh(q * dz) - np.cos(q * (x0 - xs)))
        mean_field += w * sign * wavelength * q / (4 * np.pi) * np.mean(kernel)
assert abs(mean_field / (-tiny * q * shape_factor(d_free)) - 1) < 1e-3

# Demagnetizing factor of the tilt's volume charge from a Poisson solution
dz = 0.005
inside, margin = int(round(d_free / dz)), 12000
box = np.zeros(inside + 2 * margin + 1)
box[margin:margin + inside + 1] = 1.0
box[margin] = box[margin + inside] = 0.5
bands = np.ones((3, len(box))) * (-1 / dz**2)
bands[1] = 2 / dz**2 + q**2
potential = solve_banded((1, 1), bands, box)
volume_factor = q**2 * np.sum(box * potential) * dz / d_free
assert abs(volume_factor - (1 - shape_factor(d_free))) < 1e-4


def tilt_terms(d, follows_normal):
    """Stiffness and drive of the tilt c, in J/m^3."""
    K = K_surface / (d * nm)
    demag = mu0 * M**2 * shape_factor(d)
    stiff = 2 * K + 2 * stiffness * (q / nm)**2 - demag
    return stiff, (2 * K if follows_normal else 0.0) - demag


def relaxed_coupling(follows_normal):
    """Half of E(parallel) - E(antiparallel), both films free to tilt."""
    slope2 = (q * A)**2 / 2
    stiff, drive = np.array([tilt_terms(d, follows_normal)
                             for d in (d_ref, d_free)]).T
    area = np.array([d_ref, d_free]) * nm * slope2
    energy = {}
    for s in (1, -1):
        matrix = np.diag(area * stiff) + s * J_lead * np.array([[0, 1], [1, 0]])
        c = np.linalg.solve(matrix, area * drive + s * J_lead)
        energy[s] = (np.sum(area * (stiff * c**2 / 2 - drive * c))
                     + s * J_lead * (1 - c[0]) * (1 - c[1]))
    return (energy[1] - energy[-1]) / 2


tilts, factors, relaxed = {}, {}, {}
for follows in (True, False):
    pairs = [tilt_terms(d, follows) for d in (d_ref, d_free)]
    assert min(p[0] for p in pairs) > 0
    tilts[follows] = [p[1] / p[0] for p in pairs]
    factors[follows] = (1 - tilts[follows][0]) * (1 - tilts[follows][1])
    relaxed[follows] = relaxed_coupling(follows)
    assert relaxed[follows] > 0
    assert abs(relaxed[follows] / (J_lead * factors[follows]) - 1) < 0.02


def pillar_field(R):
    """Centre field (T) of the reference disk at mid free layer, along M."""
    z = t + d_free / 2
    far = z + d_ref
    return mu0 * M / 2 * (far / np.hypot(far, R) - z / np.hypot(z, R))


def disk_face(z):
    return quad(lambda r: r * z / (2 * (r * r + z * z)**1.5), 0, radius,
                points=[z])[0]


z_mid = t + d_free / 2
assert abs(mu0 * M * (disk_face(z_mid) - disk_face(z_mid + d_ref))
           / pillar_field(radius) - 1) < 1e-6
coupling_field = J_direct / (M * d_free * nm)
equal_radius = brentq(lambda R: pillar_field(R) - coupling_field, 10, 1e5)
pillar_energy = 2 * J_direct * np.pi * (radius * nm)**2
micro_eV_nm2 = 1e6 * nm**2 / const.e

print(f"magnetization M = {M/1e3:.0f} kA/m")
print(f"roughness wavelength = {wavelength:.1f} nm")
print(f"roughness amplitude A = {A:.2f} nm")
print(f"spacer thickness t = {t:.2f} nm")
print(f"reference layer thickness d1 = {d_ref:.2f} nm")
print(f"free layer thickness d2 = {d_free:.2f} nm")
print(f"wavevector q = {q:.4f} 1/nm")
print(f"steepness qA = {q*A:.4f} (no unit)")
print(f"mu0 M^2 = {mu0*M**2/1e6:.4f} MJ/m^3")
print(f"spacer factor exp(-q t) = {np.exp(-q*t):.4f} (no unit)")
print(f"thickness factor, reference = {1-np.exp(-q*d_ref):.4f} (no unit)")
print(f"thickness factor, free = {1-np.exp(-q*d_free):.4f} (no unit)")
print(f"J perpendicular, leading order = {J_lead*1e6:.4f} uJ/m^2")
print(f"J perpendicular, direct integration = {J_direct*1e6:.4f} uJ/m^2")
print(f"same J converted = {J_direct*micro_eV_nm2:.3f} ueV/nm^2")
print(f"direct/leading - 1 at A = 0.30 nm: {100*errors[0]:.3f} percent")
print(f"direct/leading - 1 at A = 0.15 nm: {100*errors[1]:.3f} percent")
print(f"J in-plane across grooves, direct = {J_inplane*1e6:.4f} uJ/m^2")
print(f"J perpendicular, half-period shift = {J_shifted*1e6:.4f} uJ/m^2")
print(f"largest qA in sign scan = {max(scan_steepness):.1f} (no unit)")
for wave in (10.0, 20.0, 40.0, 80.0):
    value = scale * series_coupling(wave, A, t, d_ref, d_free)
    print(f"all-order J at wavelength {wave:.0f} nm = {value*1e6:.4f} uJ/m^2")
print(f"coupling field on free layer = {coupling_field*1e3:.3f} mT")
print(f"exchange stiffness X = {stiffness*1e12:.1f} pJ/m")
print(f"surface anisotropy = {K_surface*1e3:.2f} mJ/m^2")
print(f"X q^2 = {stiffness*(q/nm)**2/1e6:.3f} MJ/m^3")
for name, d in (("reference", d_ref), ("free", d_free)):
    print(f"anisotropy K, {name} = {K_surface/(d*nm)/1e6:.3f} MJ/m^3")
    print(f"shape factor f, {name} = {shape_factor(d):.4f} (no unit)")
for follows, name in ((True, "local-normal axis"), (False, "global axis")):
    print(f"{name}: tilt c reference = {tilts[follows][0]:.3f} (no unit)")
    print(f"{name}: tilt c free = {tilts[follows][1]:.3f} (no unit)")
    print(f"{name}: factor (1-c1)(1-c2) = {factors[follows]:.3f} (no unit)")
    print(f"{name}: J after uniform-tilt relaxation = {relaxed[follows]*1e6:.4f} uJ/m^2")
print(f"pillar radius = {radius:.0f} nm")
print(f"pillar centre stray field = {pillar_field(radius)*1e3:.2f} mT")
print(f"radius where centre stray field equals coupling field = {equal_radius:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"2 J area / kT = {pillar_energy/(const.k*temperature):.3f} (no unit)")
print("tests ok")
```

It prints:

```
magnetization M = 1000 kA/m
roughness wavelength = 20.0 nm
roughness amplitude A = 0.30 nm
spacer thickness t = 1.00 nm
reference layer thickness d1 = 1.00 nm
free layer thickness d2 = 1.50 nm
wavevector q = 0.3142 1/nm
steepness qA = 0.0942 (no unit)
mu0 M^2 = 1.2566 MJ/m^3
spacer factor exp(-q t) = 0.7304 (no unit)
thickness factor, reference = 0.2696 (no unit)
thickness factor, free = 0.3758 (no unit)
J perpendicular, leading order = 0.6573 uJ/m^2
J perpendicular, direct integration = 0.6528 uJ/m^2
same J converted = 4.074 ueV/nm^2
direct/leading - 1 at A = 0.30 nm: -0.687 percent
direct/leading - 1 at A = 0.15 nm: -0.172 percent
J in-plane across grooves, direct = -0.6528 uJ/m^2
J perpendicular, half-period shift = -0.6648 uJ/m^2
largest qA in sign scan = 3.0 (no unit)
all-order J at wavelength 10 nm = 2.6680 uJ/m^2
all-order J at wavelength 20 nm = 0.6528 uJ/m^2
all-order J at wavelength 40 nm = 0.1155 uJ/m^2
all-order J at wavelength 80 nm = 0.0172 uJ/m^2
coupling field on free layer = 0.435 mT
exchange stiffness X = 15.0 pJ/m
surface anisotropy = 1.30 mJ/m^2
X q^2 = 1.480 MJ/m^3
anisotropy K, reference = 1.300 MJ/m^3
shape factor f, reference = 0.8582 (no unit)
anisotropy K, free = 0.867 MJ/m^3
shape factor f, free = 0.7974 (no unit)
local-normal axis: tilt c reference = 0.339 (no unit)
local-normal axis: tilt c free = 0.198 (no unit)
local-normal axis: factor (1-c1)(1-c2) = 0.530 (no unit)
local-normal axis: J after uniform-tilt relaxation = 0.3485 uJ/m^2
global axis: tilt c reference = -0.241 (no unit)
global axis: tilt c free = -0.271 (no unit)
global axis: factor (1-c1)(1-c2) = 1.577 (no unit)
global axis: J after uniform-tilt relaxation = 1.0376 uJ/m^2
pillar radius = 20 nm
pillar centre stray field = 30.82 mT
radius where centre stray field equals coupling field = 1444 nm
temperature = 300 K
2 J area / kT = 0.396 (no unit)
tests ok
```
